## Fröhlich coupling in a polar monolayer

In a bulk polar crystal the matrix element between an electron and a long-wavelength longitudinal optical (LO) phonon grows as $1/q$. Carried over to a single layer, this law fails in three ways. Its prefactor contains a volume per cell, which a monolayer lacks until a thickness is assigned to it. It contains no property of the media around the layer, although the field lines of a long wave run almost entirely through them. And it makes the second-order energy shift of an electron at the band edge,

$$\Delta E=-A\int\frac{d^2q}{(2\pi)^2}\,\frac{|g(q)|^2}{\omega+q^2/2m},\tag{1}$$

diverge logarithmically, because $d^2q/q^2=dq\,d\theta/q$ at small $q$. Here $A$ is the cell area, $m$ the band mass and $\omega$ the phonon frequency. As an example, take a layer with the screening length $r_{\rm eff}=13.94$ bohr, defined in (7), at $q=0.005$ bohr$^{-1}$. In units of $2\pi\sigma_{\rm ion}/q$, with $\sigma_{\rm ion}$ the ionic sheet charge, the potential of the free-standing layer is $1/(1+r_{\rm eff}q)=0.935$. The bulk law for a layer spacing of $c=12$ bohr, derived below (15), gives $2/[(1+2r_{\rm eff}/c)cq]=10.03$, which is too large by a factor of about 10.7. The correct coupling is finite at $q=0$ and is controlled by $\epsilon_{\rm env}+r_{\rm eff}q$. That form is exact for the potential per unit displacement of a sheet of zero thickness; the coupling itself carries a further factor from the LO dispersion, and for a layer of finite thickness the form is an interpolation.

### Sheet model and conventions

Hartree atomic units are used, with Gauss's law $\nabla\cdot\mathbf D=4\pi\rho$ and electron charge $-1$. The layer is an insulator at $z=0$ with two ions A and B per cell, a threefold axis along $z$ and vertical mirror planes, so that every in-plane second-rank tensor is a multiple of the unit matrix. Half-spaces of permittivity $\epsilon_1$ ($z>0$) and $\epsilon_2$ ($z<0$) surround it; both are taken constant at phonon frequencies, which excludes a substrate with polar modes nearby. There are no free carriers and no gate.

Let $\mathbf w=\mathbf u_A-\mathbf u_B$ be the relative in-plane displacement, $\mu=M_AM_B/(M_A+M_B)$, and $\mathbf E$ the macroscopic (cell-averaged) in-plane field at the sheet. To second order, with the electrons following adiabatically, the electric enthalpy per cell is

$$F=\tfrac12\mu\omega_T^2w^2-Z^*\mathbf w\cdot\mathbf E-\tfrac12A\alpha E^2 .\tag{2}$$

Only $\mathbf w$ appears because a rigid translation of a neutral layer costs no energy and makes no dipole. The dipole per area is $\mathbf P=-A^{-1}\partial F/\partial\mathbf E$ and the force is $-\partial F/\partial\mathbf w$:

$$\mathbf P=\frac{Z^*}{A}\mathbf w+\alpha\mathbf E,\qquad \mu\ddot{\mathbf w}=-\mu\omega_T^2\mathbf w+Z^*\mathbf E .\tag{3}$$

The Born charge $Z^*$ and the frequency $\omega_T$ are thus defined at zero macroscopic field, and $\alpha$, a length, is the polarisability per area at clamped ions. All three are assumed independent of the environment.

For $N$ cells the displacements in one branch are $\mathbf u_\kappa(\mathbf r)=\sum_{\mathbf q}(2NM_\kappa\omega)^{-1/2}\mathbf e_\kappa\,e^{i\mathbf q\cdot\mathbf r}Q_{\mathbf q}$, with $Q_{\mathbf q}=b_{\mathbf q}+b^\dagger_{-\mathbf q}$, $\sum_\kappa|\mathbf e_\kappa|^2=1$ and $\mathbf r$ the position of the ion. The coupling is defined by the macroscopic potential energy of an electron in the layer,

$$V(\mathbf r)=N^{-1/2}\sum_{\mathbf q}g(\mathbf q)\,e^{i\mathbf q\cdot\mathbf r}Q_{\mathbf q}.\tag{4}$$

For intravalley scattering at small $q$ the overlap of the periodic Bloch factors is set to 1, and $g$ is then the macroscopic part of the matrix element between $\mathbf k$ and $\mathbf k+\mathbf q$. Local fields within the cell can add terms of first order in $q$, which change the slope of the full matrix element. They are left out together with short-range deformation potentials, and so is intervalley scattering, whose $q$ is of the size of the Brillouin zone.

An optical mode at small $q$ leaves the centre of mass at rest, so $\mathbf u_A=(\mu/M_A)\mathbf w$ and $\mathbf u_B=-(\mu/M_B)\mathbf w$. Since $\mathbf e_\kappa\propto\sqrt{M_\kappa}\,\mathbf u_\kappa$ and $\sum_\kappa M_\kappa u_\kappa^2=\mu w^2$, normalisation gives $\mathbf e_A=\sqrt{\mu/M_A}\,\hat{\mathbf n}$ and $\mathbf e_B=-\sqrt{\mu/M_B}\,\hat{\mathbf n}$ for polarisation $\hat{\mathbf n}$. The amplitude of $\mathbf w$ multiplying $N^{-1/2}e^{i\mathbf q\cdot\mathbf r}Q_{\mathbf q}$ is

$$\mathbf w_{\mathbf q}=\frac{\hat{\mathbf n}}{\sqrt{2\omega}}\sqrt\mu\left(\frac1{M_A}+\frac1{M_B}\right)=\frac{\hat{\mathbf n}}{\sqrt{2\mu\omega}} .\tag{5}$$

### Potential of the polarisation wave

A polarisation wave carries the bound sheet charge $\sigma=-\nabla\cdot\mathbf P=-i\mathbf q\cdot\mathbf P$. The ionic part is $\sigma_{\rm ion}=-i(Z^*/A)\,\mathbf q\cdot\mathbf w$. It vanishes for the transverse (TO) mode, $\hat{\mathbf n}\perp\mathbf q$, and equals $-iqZ^*w/A$ for the LO mode, $\hat{\mathbf n}=\hat{\mathbf q}$.

Away from the sheet the potential $\phi(z)e^{i\mathbf q\cdot\mathbf r}$ obeys $\phi''=q^2\phi$, and the continuous, decaying solution is $\phi(z)=\phi\,e^{-q|z|}$. Gauss's law across the sheet reads $\epsilon_1\phi'(0^+)-\epsilon_2\phi'(0^-)=-4\pi\sigma$, that is $-(\epsilon_1+\epsilon_2)q\phi=-4\pi\sigma$, so

$$\phi=\frac{2\pi\sigma}{\epsilon_{\rm env}\,q},\qquad \epsilon_{\rm env}=\frac{\epsilon_1+\epsilon_2}{2}.\tag{6}$$

The kernel has one power of $1/q$, against two in the bulk kernel $4\pi/(\epsilon q^2)$, and $\sigma$ has one power of $q$. They cancel, which is the origin of the finite limit.

The charge in (6) includes the electronic response. With $\mathbf E=-i\mathbf q\phi$, the second term of $\mathbf P$ in (3) gives $\sigma_{\rm ind}=-i\mathbf q\cdot\alpha(-i\mathbf q\phi)=-\alpha q^2\phi$. Then (6) becomes $\epsilon_{\rm env}q\phi=2\pi\sigma_{\rm ion}-2\pi\alpha q^2\phi$, and

$$\phi=\frac{2\pi\sigma_{\rm ion}}{q\,\epsilon_\infty(q)},\qquad \epsilon_\infty(q)=\epsilon_{\rm env}+r_{\rm eff}q,\qquad r_{\rm eff}=2\pi\alpha .\tag{7}$$

The layer's term $r_{\rm eff}q$ reaches $\epsilon_{\rm env}$ at $q=\epsilon_{\rm env}/r_{\rm eff}$. For much longer waves it is negligible and the potential is reduced only by the factor $\epsilon_{\rm env}$, so in a free-standing layer, where $\epsilon_{\rm env}=1$, such waves are almost unscreened. For the LO mode,

$$\phi=-\,\frac{2\pi iZ^*w}{A\,(\epsilon_{\rm env}+r_{\rm eff}q)} .\tag{8}$$

Within the sheet model this potential per unit displacement follows $1/(\epsilon_{\rm env}+r_{\rm eff}q)$ exactly.

### LO frequency and the coupling

The amplitude (5) depends on the frequency, which the field of the wave changes. From (8) the longitudinal field is $E=-iq\phi=-2\pi qZ^*w/(A\epsilon_\infty)$, since $(-i)(-i)=-1$. It opposes the displacement. Inserting it in (3), $-\mu\omega^2w=-\mu\omega_T^2w-2\pi qZ^{*2}w/(A\epsilon_\infty)$, and

$$\omega_L^2(q)=\omega_T^2\left[1+\frac{r_{\rm ion}\,q}{\epsilon_{\rm env}+r_{\rm eff}q}\right],\qquad r_{\rm ion}=\frac{2\pi Z^{*2}}{\mu A\omega_T^2}.\tag{9}$$

The field vanishes as $q\to0$, so LO and TO are degenerate at the zone centre and split linearly in $|q|$. On a lattice the short-range forces add an analytic $q^2$ dispersion, which competes with the $r_{\rm eff}q^2$ term in the expansion of (9); only the linear term of (9) is free of it.

The field adds to the restoring force and leaves the inertia $\mu$ unchanged, so (5) holds with $\omega=\omega_L$. The electron's energy is $-\phi$, and (4), (5) and (8) give

$$g(q)=\frac{i\,C_Z}{\epsilon_{\rm env}+r_{\rm eff}q}\sqrt{\frac{\omega_T}{\omega_L(q)}},\qquad C_Z=\frac{2\pi Z^*}{A\sqrt{2\mu\omega_T}} .\tag{10}$$

A real displacement field requires $\mathbf e_\kappa(-\mathbf q)=\mathbf e_\kappa(\mathbf q)^*$, which $\hat{\mathbf n}=\hat{\mathbf q}$ cannot satisfy at both $\mathbf q$ and $-\mathbf q$. Equation (10) therefore holds on one half of the $\mathbf q$ plane. On the other half the polarisation is taken opposite to the wave vector, the sign of $\sigma_{\rm ion}$ and of $g$ reverses, and $g(-\mathbf q)=g(\mathbf q)^*$, which makes (4) Hermitian and is used below. Only $|g|$ enters the results. The limit $|g(0)|=C_Z/\epsilon_{\rm env}$ is finite and independent of the direction of $\mathbf q$. It is still non-analytic, because the eigenvector that defines the mode turns with $\hat{\mathbf q}$; in a fixed Cartesian basis of displacements the limit is proportional to $\hat{\mathbf q}$. With (10) the integral (1) converges at small $q$ because $g$ is bounded, and at large $q$ because the integrand falls as $q^{-4}$.

By (9), $\sqrt{\omega_T/\omega_L}=[1+r_{\rm ion}q/\epsilon_\infty]^{-1/4}$. Expanding both factors of (10) to first order,

$$|g(q)|=\frac{C_Z}{\epsilon_{\rm env}}\left[1-\frac{(r_{\rm eff}+r_{\rm ion}/4)\,q}{\epsilon_{\rm env}}+O(q^2)\right].\tag{11}$$

The initial slope of the coupling is therefore set by $r_{\rm eff}+r_{\rm ion}/4$. The pure law $C_Z/(\epsilon_{\rm env}+r_{\rm eff}q)$ lies above (10) at all $q>0$. Since $q/\epsilon_\infty$ rises monotonically to $1/r_{\rm eff}$, the ratio of (10) to the pure law is bounded below by $(1+r_{\rm ion}/r_{\rm eff})^{-1/4}$, and the pure law is accurate at every $q$ when $r_{\rm ion}\ll4r_{\rm eff}$.

### The same coupling from the screened interaction

The normalisation of (10) can be checked without eigenvectors. A field at frequency $\omega$ drives the ions, by (3), to $w=Z^*E/[\mu(\omega_T^2-\omega^2)]$, which adds $Z^{*2}/[\mu A(\omega_T^2-\omega^2)]$ to $\alpha$. Repeating the step to (7), an external electron density wave $n_{\mathbf q}$ produces the potential energy $W n_{\mathbf q}$, $W=2\pi/[q\,\epsilon(q,\omega)]$, with

$$\epsilon(q,\omega)=\epsilon_\infty+\frac{r_{\rm ion}q\,\omega_T^2}{\omega_T^2-\omega^2}=\epsilon_\infty\,\frac{\omega_L^2-\omega^2}{\omega_T^2-\omega^2},\tag{12}$$

where (9) was used as $r_{\rm ion}q\,\omega_T^2=\epsilon_\infty(\omega_L^2-\omega_T^2)$. At $\omega=0$ this is a Lyddane–Sachs–Teller relation at each $q$: $\omega_L^2/\omega_T^2=\epsilon_0/\epsilon_\infty$, $\epsilon_0=\epsilon_\infty+r_{\rm ion}q$. Inverting (12) and writing $\omega_T^2-\omega^2=(\omega_L^2-\omega^2)-(\omega_L^2-\omega_T^2)$,

$$W=\frac{2\pi}{q\epsilon_\infty}\left[1+\frac{\omega_L^2-\omega_T^2}{\omega^2-\omega_L^2}\right].\tag{13}$$

In phonon language, integrating (4) against the density over the area $NA$ gives the perturbation $fQ_{\mathbf q}^\dagger+{\rm h.c.}$ with $f=N^{1/2}Ag^*n_{\mathbf q}$. The equations of motion $i\dot b_{\mathbf q}=\omega_Lb_{\mathbf q}+f$ and $i\dot b^\dagger_{-\mathbf q}=-\omega_Lb^\dagger_{-\mathbf q}-f$, for $f\propto e^{-i\omega t}$, give $\langle Q_{\mathbf q}\rangle=f[(\omega-\omega_L)^{-1}-(\omega+\omega_L)^{-1}]=2\omega_Lf/(\omega^2-\omega_L^2)$. The induced potential energy $N^{-1/2}g\langle Q_{\mathbf q}\rangle$ must equal the second term of (13) times $n_{\mathbf q}$, so

$$A|g|^2=\frac{\pi(\omega_L^2-\omega_T^2)}{q\,\omega_L\epsilon_\infty}=\frac{\pi\omega_L}{q}\left[\frac1{\epsilon_\infty(q)}-\frac1{\epsilon_0(q)}\right],\tag{14}$$

the second form from $\omega_T^2/\omega_L^2=\epsilon_\infty/\epsilon_0$. Substituting $\omega_L^2-\omega_T^2=2\pi Z^{*2}q/(\mu A\epsilon_\infty)$ gives $|g|^2=2\pi^2Z^{*2}/(\mu A^2\omega_L\epsilon_\infty^2)$, the square of (10). Equation (14) has the Fröhlich structure, Coulomb kernel times $1/\epsilon_\infty-1/\epsilon_0$, but the bracket equals $r_{\rm ion}q/(\epsilon_\infty\epsilon_0)$ and vanishes linearly, cancelling the $1/q$.

### How the divergence returns in a stack

Place identical sheets in vacuum at $z=nc$, all moving in phase. Each contributes (6) with its decay factor, and the geometric series is $\sum_ne^{-qc|n|}=(1+e^{-qc})/(1-e^{-qc})=\coth(qc/2)$. Every sheet carries $\sigma_{\rm ion}-\alpha q^2\phi$, so $\phi=(2\pi/q)\coth(qc/2)\,(\sigma_{\rm ion}-\alpha q^2\phi)$ and

$$\frac{q\phi}{2\pi\sigma_{\rm ion}}=\frac{\coth(qc/2)}{1+r_{\rm eff}q\coth(qc/2)} .\tag{15}$$

For $qc\gg1$, $\coth\to1$ and (7) returns. For $qc\ll1$, $\coth\to2/(qc)$ and the right side tends to $2/(\epsilon_\parallel cq)$ with $\epsilon_\parallel=1+2r_{\rm eff}/c=1+4\pi\alpha/c$. This is $\phi=4\pi(\sigma_{\rm ion}/c)/(\epsilon_\parallel q^2)$, the bulk result for the charge density $\sigma_{\rm ion}/c$. In this model the bulk divergence of the potential counts the roughly $2/(qc)$ layers that move in phase within reach $1/q$ of the electron, and a monolayer supplies only one. The logarithm of (1) does not return with it for an electron confined to one layer of the stack. Such an electron couples to waves with every phase difference between neighbouring sheets, and averaged over these $|g|^2$ grows only as $1/q$, so that the energy shift converges.

For a sheet of zero thickness, the coupling (10) is finite at $q=0$, agrees with the screened interaction, and gives way to the bulk $1/q$ law only when many layers move in phase. What remains is to treat finite thickness and a gate, to test the sheet model on a lattice with local fields, and to calculate the absorption rate at the band edge.
